# Plane Angle and V-Groove Depth in Anisotropic Etching of (100) Silicon: verification in Python

```python
"""
Result under test: the (100)-(111) angle is theta = arctan(sqrt(2)), and a
<110>-aligned opening of width W on (100) silicon gives a V-groove of depth
W/sqrt(2) if {111} planes do not etch. For a small {111} rate R111 the closed
groove has depth W/sqrt(2) + sqrt(3)*R111*t.
Symbols: W, L = opening width and length; R100, R111 = normal etch rates;
t = time; a = cubic lattice constant. Wafer axes: x along [110],
y along [-110], depth along [00-1].
"""
import itertools
import numpy as np
from scipy.optimize import linprog

# ---------- angle from three lattice points on a (111) plane ----------
p1, p2, p3 = np.eye(3)
normal = np.cross(p2 - p1, p3 - p1)
normal /= np.linalg.norm(normal)
surface_normal = np.array([0.0, 0.0, 1.0])
theta = np.arccos(abs(normal @ surface_normal))
assert abs(theta - np.arctan(np.sqrt(2))) < 1e-12
trace = np.cross(normal, surface_normal)
trace /= np.linalg.norm(trace)
assert abs(abs(trace @ np.array([1, -1, 0])) / np.sqrt(2) - 1) < 1e-12

# ---------- broken bonds on ideal surfaces of the diamond lattice ----------
tetrahedral_bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def broken_bonds(miller):
    """Fewest outward bonds per top atom over the two sublattices."""
    projection = tetrahedral_bonds @ np.array(miller)
    return min(int(np.sum(projection > 0)), int(np.sum(projection < 0)))


broken = {m: broken_bonds(m) for m in [(1, 0, 0), (1, 1, 0), (1, 1, 1)]}
assert broken == {(1, 0, 0): 2, (1, 1, 0): 1, (1, 1, 1): 1}


# ---------- atom-by-atom etching, with no angle or depth formula ----------
def etch_lattice(rows, periods=3):
    """Remove every atom with two or more missing neighbours until none is left.

    Atom label (s, g, z), in units a/4: s = X+Y across the groove,
    g = X-Y along it (periodic), z = height; X, Y are cubic coordinates.
    Masked sites above the surface count as present neighbours.
    """
    g_period = 4 * periods
    bonds = [(2, 0, 1), (-2, 0, 1), (0, 2, -1), (0, -2, -1)]

    def neighbours(atom):
        s, g, z = atom
        sign = 1 if z % 2 == 0 else -1
        return [(s + sign * ds, (g + sign * dg) % g_period, z + sign * dz)
                for ds, dg, dz in bonds]

    frontier = {(4 * i, g, 0) for i in range(rows)
                for g in range(0, g_period, 4)}
    empty = {n for atom in frontier for n in neighbours(atom) if n[2] == 1}
    removed = set()
    while frontier:
        doomed = {atom for atom in frontier
                  if sum(n in empty for n in neighbours(atom)) >= 2}
        empty |= doomed
        removed |= doomed
        frontier = {n for atom in doomed for n in neighbours(atom)
                    if n[2] <= 0 and n not in empty}
    wall = {n for atom in removed for n in neighbours(atom)
            if n[2] <= 0 and n not in empty}
    wall_broken = {sum(n in empty for n in neighbours(atom)) for atom in wall}
    layers = 1 - min(atom[2] for atom in removed)
    heights = np.arange(0, -layers, -2)
    edge = [max(atom[0] for atom in removed if atom[2] == z) / np.sqrt(2)
            for z in heights]
    wall_angle = np.arctan(1 / np.polyfit(heights, edge, 1)[0])
    return layers / 4, wall_angle, wall_broken


row_spacing = 1 / np.sqrt(2)  # spacing of surface atom rows, in units of a
for row_count in (8, 15, 24):
    lattice_depth, lattice_angle, wall_broken = etch_lattice(row_count)
    lattice_width = row_count * row_spacing
    assert abs(lattice_depth - lattice_width / np.sqrt(2)) < 1e-9
    assert abs(lattice_angle - theta) < 1e-9
    assert wall_broken == {1}

# ---------- pit bounded by moving crystal planes ----------
W, L = 100.0, 300.0            # micrometres
R100, R111 = 1.0, 0.01         # micrometres per minute
wafer_thickness = 500.0        # micrometres
wafer_axes = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, -1]], dtype=float)
wafer_axes /= np.linalg.norm(wafer_axes, axis=1)[:, None]
corners = np.array([[sx * W / 2, sy * L / 2, 0.0]
                    for sx, sy in itertools.product((-1, 1), repeat=2)])


def pit_maximum(direction, time, wall_rate, fixed_depth=None):
    """Largest coordinate along direction inside the etched pit."""
    planes, limits = [], []
    for h, k in itertools.product((-1, 1), repeat=2):
        n = wafer_axes @ np.array([h, k, -1]) / np.sqrt(3)
        planes.append(n)
        limits.append(np.max(corners @ n) + wall_rate * time)
    depth_range = ((0, R100 * time) if fixed_depth is None
                   else (fixed_depth, fixed_depth))
    answer = linprog(-np.array(direction, dtype=float), A_ub=planes, b_ub=limits,
                     bounds=[(None, None), (None, None), depth_range],
                     method="highs")
    assert answer.success
    return -answer.fun


def pit_size(axis, time, wall_rate, depth):
    direction = np.zeros(3)
    direction[axis] = 1
    return (pit_maximum(direction, time, wall_rate, depth)
            + pit_maximum(-direction, time, wall_rate, depth))


ideal_depth = W / np.sqrt(2)
closing_ideal = ideal_depth / R100
closing_time = W / (np.sqrt(2) * (R100 - np.sqrt(3) * R111))
tolerance = 1e-5  # micrometres, above the optimizer's feasibility tolerance

for wall_rate in (0.0, R111, 0.1):
    close = W / (np.sqrt(2) * (R100 - np.sqrt(3) * wall_rate))
    for time in (0.4 * close, 0.99 * close, 1.01 * close, 2 * close):
        depth = pit_maximum([0, 0, 1], time, wall_rate)
        closed_depth = ideal_depth + np.sqrt(3) * wall_rate * time
        expected = R100 * time if time < close else closed_depth
        assert abs(depth - expected) < tolerance
        top_width = pit_size(0, time, wall_rate, 0.0)
        assert abs(top_width - W - np.sqrt(6) * wall_rate * time) < tolerance
        if time < close:
            floor = pit_size(0, time, wall_rate, depth)
            formula = W + np.sqrt(6) * wall_rate * time - np.sqrt(2) * R100 * time
            assert abs(floor - formula) < tolerance
        else:
            bottom = pit_size(1, time, wall_rate, depth * (1 - 1e-9))
            assert abs(bottom - (L - W)) < tolerance

# ---------- worked example ----------
early_time, late_time = 30.0, 120.0
floor_ideal = pit_size(0, early_time, 0.0, R100 * early_time)
floor_real = pit_size(0, early_time, R111, R100 * early_time)
late_depth = pit_maximum([0, 0, 1], late_time, R111)
undercut = (pit_size(0, late_time, R111, 0.0) - W) / 2
bottom_length = pit_size(1, late_time, 0.0, ideal_depth * (1 - 1e-9))
target_depth = 50.0
target_opening = np.sqrt(2) * target_depth
assert late_depth < wafer_thickness

print(f"Angle between (100) and (111): {np.degrees(theta):.4f} degrees")
print(f"cos, sin, tan of angle: {np.cos(theta):.5f}, "
      f"{np.sin(theta):.5f}, {np.tan(theta):.5f}")
print(f"Angle between the two groove walls: {180 - 2*np.degrees(theta):.4f} degrees")
for miller, count in broken.items():
    print(f"Broken bonds per top atom, plane {miller}: {count}")
print(f"Lattice model, opening: {row_count} rows = {lattice_width:.4f} a")
print(f"Lattice model, final depth: {lattice_depth:.4f} a")
print(f"Lattice model, wall angle: {np.degrees(lattice_angle):.4f} degrees")
print(f"Opening width W: {W:.1f} um")
print(f"Opening length L: {L:.1f} um")
print(f"Wafer thickness: {wafer_thickness:.1f} um")
print(f"Rate R100: {R100:.3f} um/min")
print(f"Rate R111: {R111:.3f} um/min")
print(f"Depth-to-opening ratio, ideal: {ideal_depth / W:.5f}")
print(f"Ideal groove depth: {ideal_depth:.2f} um")
print(f"Ideal closing time: {closing_ideal:.2f} min")
print(f"Bottom line length, ideal: {bottom_length:.2f} um")
print(f"Floor width at {early_time:.0f} min, R111 = 0: {floor_ideal:.2f} um")
print(f"Floor width at {early_time:.0f} min, finite R111: {floor_real:.2f} um")
print(f"Closing time, finite R111: {closing_time:.2f} min")
print(f"Depth at closing, finite R111: {R100 * closing_time:.2f} um")
print(f"Deepening rate after closing: {np.sqrt(3) * R111:.5f} um/min")
print(f"Depth at {late_time:.0f} min, finite R111: {late_depth:.2f} um")
print(f"Excess over ideal depth at {late_time:.0f} min: "
      f"{late_depth - ideal_depth:.2f} um")
print(f"Undercut per side at {late_time:.0f} min: {undercut:.2f} um")
print(f"Target ideal depth: {target_depth:.1f} um")
print(f"Opening needed for target depth: {target_opening:.2f} um")
print("success")
```

It prints:

```
Angle between (100) and (111): 54.7356 degrees
cos, sin, tan of angle: 0.57735, 0.81650, 1.41421
Angle between the two groove walls: 70.5288 degrees
Broken bonds per top atom, plane (1, 0, 0): 2
Broken bonds per top atom, plane (1, 1, 0): 1
Broken bonds per top atom, plane (1, 1, 1): 1
Lattice model, opening: 24 rows = 16.9706 a
Lattice model, final depth: 12.0000 a
Lattice model, wall angle: 54.7356 degrees
Opening width W: 100.0 um
Opening length L: 300.0 um
Wafer thickness: 500.0 um
Rate R100: 1.000 um/min
Rate R111: 0.010 um/min
Depth-to-opening ratio, ideal: 0.70711
Ideal groove depth: 70.71 um
Ideal closing time: 70.71 min
Bottom line length, ideal: 200.00 um
Floor width at 30 min, R111 = 0: 57.57 um
Floor width at 30 min, finite R111: 58.31 um
Closing time, finite R111: 71.96 min
Depth at closing, finite R111: 71.96 um
Deepening rate after closing: 0.01732 um/min
Depth at 120 min, finite R111: 72.79 um
Excess over ideal depth at 120 min: 2.08 um
Undercut per side at 120 min: 1.47 um
Target ideal depth: 50.0 um
Opening needed for target depth: 70.71 um
success
```
